# Equal-area rule for a steady Gunn domain with constant diffusion

## The situation and the question

In n-type GaAs the mean electron velocity rises with field, passes a maximum and then falls, because hot electrons move into valleys where they are slow. In a sample biased in the falling range, a local hump of field can grow into a high-field domain that travels with the electrons. Far from the hump the field is uniform and lower. Given this outside field, how fast does the domain travel, and how high is its peak field?

When diffusion does not depend on field, both answers follow from the velocity curve alone. This appendix derives them, gives the domain's shape and voltage, and shows what changes when the diffusion coefficient varies. Engineering units are used throughout.

## Model and signs

Let $q>0$ be the elementary charge, $n$ the electron density, $n_0$ the uniform density of ionized donors and $\varepsilon$ the permittivity. The symbol $E$ denotes minus the electric field, so that electrons drift towards $+x$ when $E>0$. Gauss's law for the electric field $-E$ reads $-\partial E/\partial x=q(n_0-n)/\varepsilon$, hence

$$\frac{\partial E}{\partial x}=\frac{q}{\varepsilon}(n-n_0).\tag{1}$$

The electron flux and particle conservation are

$$\Gamma=n\,v(E)-D\frac{\partial n}{\partial x},\qquad \frac{\partial n}{\partial t}+\frac{\partial \Gamma}{\partial x}=0.\tag{2}$$

The drift velocity $v$ follows the local field without delay, and $D$ is constant. Traps, generation, heating and contacts are left out.

The domain is a single hump: $E$ rises from $E_R$ to a peak $E_D$ and falls back to the same $E_R$. It keeps its shape and moves at constant speed $c$ in a sample long enough to count as infinite. Outside it, $n\to n_0$; everywhere $n>0$. Write $v_R=v(E_R)$. A steady wave is assumed here; its stability is a separate question.

## From the travelling wave to one equation per wall

All quantities depend on $y=x-ct$ alone, and a prime on $n$, $u$, $E$ or $\Gamma$ means $d/dy$. Since $\partial_t=-c\,d/dy$, conservation becomes $(\Gamma-cn)'=0$, so

$$n(v-c)-Dn'=K .$$

Far outside, $n$ and $v$ have limits, so $n'$ has one too. That limit must be zero, since otherwise $n$ could not settle at $n_0$. Hence $K=n_0(v_R-c)$ and

$$Dn'=n(v-c)-n_0(v_R-c).\tag{3}$$

The total current density, counted positive along the electron flow, is $J=q\Gamma+\varepsilon\,\partial E/\partial t$. It is uniform in $x$ by (1) and (2). In the wave, $\varepsilon\,\partial E/\partial t=-c\varepsilon E'=-cq(n-n_0)$, and therefore

$$J=q(\Gamma-cn)+qcn_0=qn_0(v_R-c)+qcn_0=qn_0v_R.\tag{4}$$

The outside region thus fixes the current, whatever the value of $c$.

Now set $u=n/n_0$ and $S=qn_0/\varepsilon$, so that $E'=S(u-1)$. On the rear wall $E$ rises with $y$ and $u>1$: electrons accumulate there. On the front wall $E$ falls and $u<1$: electrons are depleted. At the peak $E'=0$ and $u=1$. On each wall $E$ is monotonic and can replace $y$ as the variable, with $u'=(du/dE)\,S(u-1)$. Dividing (3) by $n_0$ gives

$$SD(u-1)\frac{du}{dE}=u(v-c)-(v_R-c).$$

Adding and subtracting $uv_R$ on the right gives

$$u(v-c)-(v_R-c)=u(v-v_R)+(v_R-c)(u-1).$$

Division by $u$, which is positive, leaves

$$SD\left(1-\frac1u\right)\frac{du}{dE}=(v-v_R)+(v_R-c)\left(1-\frac1u\right).\tag{5}$$

The term with $v-v_R$ is the same function of $E$ on both walls. The term with $v_R-c$ has opposite signs on them.

## The speed and the equal areas

The left side of (5) is a total derivative:

$$\left(1-\frac1u\right)\frac{du}{dE}=\frac{dh}{dE},\qquad h(u)=u-1-\ln u .$$

Integrate from $E_R$ to $E_D$. Since $u=1$ at both ends and $h(1)=0$, the left side vanishes on each wall. With subscripts $r$ and $f$ for rear and front,

$$\int_{E_R}^{E_D}(v-v_R)\,dE=-(v_R-c)\,I_r=-(v_R-c)\,I_f,$$

$$I_{r,f}=\int_{E_R}^{E_D}\left(1-\frac1{u_{r,f}}\right)dE .$$

Because $I_r>0$ and $I_f<0$, the second equality requires

$$\boxed{c=v(E_R)}\tag{6}$$

and the first then gives

$$\boxed{\int_{E_R}^{E_D}\left[v(E)-v(E_R)\right]dE=0}\tag{7}$$

On a plot of $v$ against $E$, the horizontal line at $v_R$ cuts off equal areas above and below itself. At fixed $E_R$ the peak field contains neither $n_0$ nor $D$. At fixed voltage it does depend on both, because they affect the voltage taken up by the domain.

The argument also shows what a wrong speed does. If $c<v_R$, the last term in (5) is positive on the rear wall and delays the return to $u=1$, so that wall reaches too high a field. On the front wall the term is negative and the return comes too early. To first order in $v_R-c$, the peak on each wall moves by

$$\delta E\simeq\frac{(v_R-c)\,I_{r,f}}{v_R-v(E_D)},\tag{8}$$

because the area changes at the rate $v(E_D)-v_R$ there.

## When a domain exists

Define the running area

$$A(E)=\int_{E_R}^{E}[v(F)-v_R]\,dF .$$

Suppose that $v$ rises to a single maximum $v_p$ and then falls towards a limit $v_s$ from above. Take $E_R$ on the rising branch, with $v_s<v_R<v_p$. The line at $v_R$ meets the falling branch at one field $E_2$. The area grows up to $E_2$ and then decreases; its slope tends to $-(v_R-v_s)<0$, so it falls without bound. There is exactly one root $E_D>E_2$, and $A>0$ between $E_R$ and $E_D$.

If $v_R\le v_s$, then $v>v_R$ at every higher field and the area never closes. If $E_R$ lies on the falling branch, $A$ is negative at once, whereas the profile law below needs $A\ge0$. No hump of this kind exists in either case.

Differentiating (7) with respect to $E_R$ gives

$$\frac{dE_D}{dE_R}=-\frac{v'(E_R)\,(E_D-E_R)}{v_R-v(E_D)}<0,\tag{9}$$

where $v'=dv/dE$. A lower outside field goes with a taller domain. The denominator becomes small when $v_R$ approaches $v_s$ and $E_D$ is large, so the peak is then very sensitive to errors in the velocity curve.

## Profile and voltage

With $c=v_R$, integrating (5) up to a general field gives

$$u-1-\ln u=\frac{A(E)}{SD}.\tag{10}$$

For $A>0$ there is one root above 1, the rear wall, and one below 1, the front wall. Both densities are extreme at $E_2$, where $A$ is largest. Positions follow from $dy=dE/[S(u-1)]$.

Near $E_R$, $A\simeq\tfrac12v'(E_R)(E-E_R)^2$ and $h\simeq\tfrac12(u-1)^2$. Therefore $E'\simeq\pm\kappa(E-E_R)$ with

$$\kappa=\sqrt{\frac{S\,v'(E_R)}{D}} ,$$

and the field approaches $E_R$ exponentially over a length $1/\kappa$. The sample counts as long when the domain is many such lengths away from its ends.

The excess voltage of the domain is the sum over both walls,

$$V_{ex}=\int(E-E_R)\,dy=\frac1S\int_{E_R}^{E_D}(E-E_R)\left[\frac1{u_r-1}+\frac1{1-u_f}\right]dE,\tag{11}$$

and a sample of length $L$ carries the total voltage

$$V=E_RL+V_{ex}(E_R).\tag{12}$$

Two limits depend on $G=A(E_2)/(SD)$.

**Small $G$.** Here $u-1\simeq\pm\sqrt{2A/(SD)}$. The walls are mirror images, and (11) becomes

$$V_{ex}\simeq\sqrt{\frac{2D}{S}}\int_{E_R}^{E_D}\frac{E-E_R}{\sqrt{A(E)}}\,dE .$$

**Large $G$.** Over most of the field range $u_r\gg1$ and $u_f\simeq0$. The rear wall is thin, the front wall has slope $-S$, and the domain is a triangle with $V_{ex}\simeq(E_D-E_R)^2/(2S)$.

## Procedure for implementation

1. Check that $E_R$ is on the rising branch and that $v_s<v_R<v_p$.
2. Find $E_2$ on the falling branch, then search for $E_D$ above $E_2$. This excludes the trivial root $E=E_R$ of (7).
3. Solve (10) on each side of $u=1$. In terms of the Lambert function, $u=-W(-e^{-1-h})$ with $h=A/(SD)$, using branch $W_{-1}$ for the rear wall and $W_0$ for the front. For small $h$, where subtraction loses digits, use $u\simeq1\pm\sqrt{2h}+2h/3$.
4. Evaluate (11) with $E=E_R+(E_D-E_R)\sin^2\theta$, which removes the inverse-square-root singularity at the peak.
5. If the voltage is given, solve (12) for $E_R$, and allow for more than one root, as the example shows.

## Worked example

The numbers are rough typical values for n-type GaAs at 300 K: $n_0=10^{15}$ cm⁻³, relative permittivity 12.9, $\mu=8000$ cm²/Vs, $v_s=0.8\times10^7$ cm/s, $D=200$ cm²/s and $L=20$ µm. The velocity law is

$$v(E)=\frac{\mu E+v_s(E/E_0)^4}{1+(E/E_0)^4},\qquad E_0=4\ \text{kV/cm}.$$

Its maximum is $2.06\times10^7$ cm/s at 3.44 kV/cm. On the rising branch $v=v_s$ at $E=v_s/\mu=1.0$ kV/cm, so domains require $1.0<E_R<3.44$ kV/cm in this model.

Take $E_R=1.6$ kV/cm. Then $(E_R/E_0)^4=0.0256$ and

$$c=v_R=\frac{1.280+0.8\times0.0256}{1.0256}\times10^7=1.268\times10^7\ \text{cm/s}.$$

The second crossing is at $E_2=6.97$ kV/cm. The area up to it is $2.400\times10^{10}$ V/s, and the equal negative area ends at

$$E_D=15.1\ \text{kV/cm}=0.0151\ \text{MV/cm}.$$

For the densities, $S=14.03$ kV/cm per µm $=1.403\times10^8$ V/cm², so

$$G=\frac{2.400\times10^{10}}{1.403\times10^8\times200}=0.856 .$$

The two roots of $u-1-\ln u=0.856$ are 2.93 and 0.189. The front is strongly but not fully depleted. The triangular estimate of the voltage, $(13.52)^2/(2\times14.03)=6.5$ kV/cm·µm $=0.65$ V, is only a third of the actual $V_{ex}=1.97$ V; this example is far from the large-$G$ limit. With $v'(E_R)=0.94\,\mu=7510$ cm²/Vs, the outer decay length is $\sqrt{200/(1.403\times10^8\times7510)}$ cm, or about 0.14 µm, which is short compared with the sample.

The total voltage is $3.20+1.97=5.17$ V, the current density is $qn_0v_R=2.03$ kA/cm², and $c/L=6.3$ GHz. The mean field, 2.59 kV/cm, lies below the velocity maximum, so a weak hump dies out at this voltage and the domain must be started by a strong disturbance. Here $c/L$ is the inverse of the transit time, not the frequency of an oscillation that starts by itself.

With doping, diffusion and velocity law held fixed, the outside field changes the domain as follows. The last column is (12) for $L=20$ µm.

| $E_R$ (kV/cm) | $E_D$ (kV/cm) | $V_{ex}$ (V) | $V$ (V) |
|---|---|---|---|
| 1.4 | 22.5 | 4.41 | 7.21 |
| 1.6 | 15.1 | 1.97 | 5.17 |
| 1.8 | 11.4 | 1.11 | 4.71 |
| 2.0 | 9.2 | 0.72 | 4.72 |

The total voltage is not monotonic in $E_R$. At 5.17 V there is a second domain solution: $V$ is 4.72 V at $E_R=2.0$ kV/cm but exceeds 5.17 V at 2.59 kV/cm, where $E_RL$ alone reaches that value. A root search needs a bracket that selects the intended domain.

## Independent tests

Equation (3) was integrated along each wall with $c$ left free. The two peaks met at $c/v_R=1.0000000$ and 15.1245 kV/cm, the same field as the area rule gives. Tripling the doping or doubling $D$, at fixed $E_R$, changed neither value at the printed precision.

At $c=0.98\,v_R$ the rear wall peaked at 15.6 kV/cm and the front wall at 13.5 kV/cm; at $1.02\,v_R$ the values were 14.7 and 18.2 kV/cm. The signs agree with (8). The front wall responds more strongly because $1/u-1$ reaches $1/0.189-1=4.3$ there, while $1-1/u$ does not exceed 0.66 on the rear wall.

A second test solved the time-dependent equations (1) and (2) on a ring of 20 µm at a fixed 5.17 V. The initial field was a Gaussian hump 12 kV/cm high on a uniform background. After 400 ps the outside field was 1.600 kV/cm, the peak 15.12 kV/cm and the speed $1.268\times10^7$ cm/s. Neither the steady shape nor the outside field had been imposed. This shows that the domain is reached from that start; it does not prove stability for every start or circuit.

## Diffusion that depends on field

The form of the flux now matters. If it is $nv-D(E)\,\partial n/\partial x$, equation (5) can be divided by $D(E)$ before integration. The same argument gives $c=v_R$, but with a weighted rule, $\int(v-v_R)/D\,dE=0$.

If the flux is instead $nv-\partial(Dn)/\partial x$, the product rule adds $-n(dD/dE)E'$. The right side of (3) gains this same term, and division by $n_0uD$ gives

$$S\frac{dh}{dE}=\frac{v-v_R}{D}+\frac{v_R-c}{D}\left(1-\frac1u\right)-S(u-1)\frac{1}{D}\frac{dD}{dE}.$$

Integrate on both walls and subtract front from rear. The left sides and the $v-v_R$ terms cancel, leaving

$$c-v_R=-S\,\frac{\displaystyle\int_{E_R}^{E_D}\frac{1}{D}\frac{dD}{dE}(u_r-u_f)\,dE}{\displaystyle\int_{E_R}^{E_D}\frac1D\left(\frac1{u_f}-\frac1{u_r}\right)dE}.\tag{13}$$

Both brackets containing $u$ are positive. If $D$ falls with field throughout the domain, it therefore travels faster than the outside electrons, so (6) fails. The derivation of (7) needs constant $D$, so the equal-area rule is in general lost as well.

## Comparison with real devices

A real device departs from several assumptions of the model. Its diffusion coefficient depends on field. As a trial, let $D=100+100/[1+(E/E_0)^2]$ cm²/s in the second form of the flux, at the same $E_R$. The speed then rises by 2.6 % and the peak by 12 %, to 16.9 kV/cm. These sizes belong to the trial form only. In the first form of the flux the same $D$ leaves $c=v_R$ and lowers the peak to 13.6 kV/cm. The rough velocity law matters as much: with constant $D$, raising $v_s$ to $0.9\times10^7$ or $1.0\times10^7$ cm/s moves the peak to 18.3 or 23.6 kV/cm. The value 15.1 kV/cm is therefore a result of this model, not a prediction for GaAs. The velocity also lags behind the field. A delay $\tau$ of 1 ps, treated to first order along a path moving at the drift velocity, so that $v$ becomes $v-\tau v'(E)(v-c)E'$, raises the speed by 0.7 % and the peak by 4 %, to 15.7 kV/cm. Size and sign depend on this choice of path. The mean electron velocity $\Gamma/n$ equals $c$ throughout the unperturbed wave, so a delay taken along it gives no first-order shift, while a delay at fixed position lowers both the speed and the peak. Only a transport model with an energy equation can settle the matter. The largest field lag along the unperturbed profile is 1.4 kV/cm, so this is an estimate of size rather than a precise correction. Degeneracy would raise $D/\mu$ by about 0.2 % at the densest point if the electrons there were at 300 K, and by less when they are hot. The peak is about 4 % of a rough breakdown field of 400 kV/cm, and the interband tunnelling exponent exceeds 1000, so both processes are negligible here. Without cooling the sample would warm by about 3 K per µs, so the 300 K parameters suit short pulses or a well-cooled device. Each domain must also be started, at a contact or a local defect, and absorbed at the far contact; the time this takes is not included in $c/L$.

The numerical output below gives the values to more digits.

## Numbers as computed

```
Doping n0 = 1.0e+15 cm^-3; relative permittivity = 12.9
Mobility = 8000 cm2/Vs; v_s = 8.00e+06 cm/s
Field scale in v(E) = 4.0 kV/cm; D = 200 cm2/s
Sample length = 20.0 um; outside field E_R = 1.6 kV/cm
S = q n0/eps = 14.027 kV/cm per um
Peak of v(E): 2.062e+07 cm/s at 3.436 kV/cm
Outside velocity v_R = 1.2680e+07 cm/s
Second crossing E_2 = 6.966 kV/cm
Area from E_R to E_2 = 2.4003e+07 (cm/s)(kV/cm)
Area from E_2 to E_D = -2.4003e+07 (cm/s)(kV/cm)
Equal-area peak field E_D = 15.1245 kV/cm = 0.01512 MV/cm
Shooting: c/v_R = 1.0000000, peak = 15.1245 kV/cm
Shooting, 3 x doping: c/v_R = 1.0000000, peak = 15.1245 kV/cm
Shooting, 2 x D: c/v_R = 1.0000000, peak = 15.1245 kV/cm
c = 0.98 v_R: rear peak 15.585, front peak 13.530 kV/cm
c = 1.02 v_R: rear peak 14.696, front peak 18.219 kV/cm
Largest u - 1 - ln u = 0.8556 (no unit)
Density extremes n/n0: max 2.9309, min 0.1889
Domain excess voltage = 1.9719 V
Total voltage = 5.1719 V; mean 2.5859 kV/cm
Current density q n0 v_R = 2031.6 A/cm2
Transit frequency c/L = 6.340 GHz
Table: E_R (kV/cm), v_R (cm/s), E_D (kV/cm), excess voltage (V)
  1.4  1.1153e+07  22.456  4.413
  1.6  1.2680e+07  15.124  1.972
  1.8  1.4148e+07  11.417  1.114
  2.0  1.5529e+07  9.164  0.715
No closing area: E_R = 0.9 kV/cm, v_R = 7.202e+06 cm/s
Time run: duration 400.0 ps, 320 grid points
Time run: outside field 1.6000, peak 15.1245 kV/cm
Time run: speed 1.2680e+07 cm/s
Time run: J/(q n0) = 1.2680e+07 cm/s
Time run: n/n0 max 2.9305, min 0.1888
Time run: full width at half height = 1.48 um
D falling from 200 towards 100 cm2/s with field:
  c/v_R = 1.0263, peak = 16.935 kV/cm
Velocity delay 1.0 ps, first order: c/v_R = 1.0068
  peak = 15.709 kV/cm; largest field lag = 1.36 kV/cm
Degeneracy: N_c = 4.35e+17 cm^-3, D/mu raised by 0.24 %
Peak field / rough breakdown field 400 kV/cm = 0.038
Interband tunnelling exponent at the peak = 1978 (no unit)
Heating without cooling = 3.09 K per us (heat cap. 1.7 J/cm3K)
```
